# Random Filling of Adsorption Sites: One Pass or Repeated Attempts: verification in Python

```python
"""
Result under test: on a finite graph, visiting every site once in a uniformly
random order and accepting each unblocked site gives the same distribution of
jammed sets as repeated uniform random attempts with neighbour exclusion.

Symbols: a set of filled sites is stored as the bits of an integer 'state';
rates[i] is the relative attempt rate of site i; k is the attempt rate per
site, so k*t is time in mean attempts per site; coverage is filled sites
divided by all sites.  Adsorption is irreversible and immobile.
"""
import math
from itertools import permutations
from collections import defaultdict
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.stats import binom

rng = np.random.default_rng(20240)


def neighbour_masks(n, edges):
    masks = [0] * n
    for i, j in edges:
        masks[i] |= 1 << j
        masks[j] |= 1 << i
    return masks


def exclusion_rule(masks):
    return lambda state, i: not state & masks[i]


def repeated_attempts_exact(n, rates, may_fill):
    """Absorbing Markov chain of single attempts, refused ones included."""
    states, index, links = [0], {0: 0}, []
    for state in states:                      # the list grows while scanned
        for i in range(n):
            new = state
            if not (state >> i) & 1 and may_fill(state, i):
                new = state | (1 << i)
            if new not in index:
                index[new] = len(states)
                states.append(new)
            links.append((index[state], index[new], rates[i]))
    step = np.zeros((len(states), len(states)))
    for a, b, w in links:
        step[a, b] += w / sum(rates)
    jammed = np.isclose(np.diag(step), 1.0)
    moving = ~jammed
    q = step[np.ix_(moving, moving)]
    start = np.zeros(len(q))
    start[0] = 1.0
    visits = np.linalg.solve((np.eye(len(q)) - q).T, start)
    absorbed = visits @ step[np.ix_(moving, jammed)]
    finals = [s for s, flag in zip(states, jammed) if flag]
    return dict(zip(finals, absorbed)), visits.sum(), states, step


def one_pass_exact(n, rates, may_fill):
    """Sum over all visiting orders; also counts acceptances at each visit."""
    final = defaultdict(float)
    accepted_at = [0] * n
    total = sum(rates)
    for order in permutations(range(n)):
        state, left, weight = 0, total, 1.0
        for visit, i in enumerate(order):
            weight *= rates[i] / left
            left -= rates[i]
            if may_fill(state, i):
                state |= 1 << i
                accepted_at[visit] += 1
        final[state] += weight
    return dict(final), np.array(accepted_at) / math.factorial(n)


def largest_difference(p, q):
    return max(abs(p.get(s, 0.0) - q.get(s, 0.0)) for s in set(p) | set(q))


def filled(state):
    return bin(state).count("1")


# ---- 3 x 3 patch with open edges: full distributions ----
n9 = 9
edges9 = [(3*r + c, 3*r + c + 1) for r in range(3) for c in range(2)]
edges9 += [(3*r + c, 3*r + c + 3) for r in range(2) for c in range(3)]
rule9 = exclusion_rule(neighbour_masks(n9, edges9))
chain9, attempts9, states9, step9 = repeated_attempts_exact(n9, [1]*n9, rule9)
pass9, accepted_at9 = one_pass_exact(n9, [1]*n9, rule9)
diff9 = largest_difference(chain9, pass9)
assert diff9 < 1e-9
mean9 = sum(p * filled(s) for s, p in chain9.items()) / n9
uniform9 = np.mean([filled(s) for s in chain9]) / n9
assert abs(mean9 - uniform9) > 0.005          # jammed sets not equally likely
corners_centre = sum(1 << i for i in (0, 2, 4, 6, 8))
edge_middles = sum(1 << i for i in (1, 3, 5, 7))
all_seen9 = n9 * sum(1 / k for k in range(1, n9 + 1))
assert attempts9 < all_seen9

# ---- time dependence: master equation against binomial mixing ----
accepted_sum = np.concatenate([[0.0], np.cumsum(accepted_at9)])
counts9 = np.array([filled(s) for s in states9])
time_rows = []
for kt in (0.3, 1.0, 3.0):
    master = expm(n9 * kt * (step9 - np.eye(len(step9))))[0] @ counts9 / n9
    mixed = binom.pmf(np.arange(n9 + 1), n9, 1 - math.exp(-kt))
    mixed = mixed @ accepted_sum / n9
    assert abs(master - mixed) < 1e-9
    assert 0 < mean9 - master < math.exp(-kt)
    time_rows.append((kt, master, mixed))

# ---- order of first visits among 4 sites, followed attempt by attempt ----
seen = {(): 1.0}
for _ in range(300):
    following = defaultdict(float)
    for order, p in seen.items():
        for i in range(4):
            following[order if i in order else order + (i,)] += p / 4
    seen = following
full_orders = [p for order, p in seen.items() if len(order) == 4]
assert len(full_orders) == 24
assert max(abs(p - 1/24) for p in full_orders) < 1e-12

# ---- irregular graph: equal rates, then unequal rates ----
edges7 = [(0, 1), (1, 2), (2, 3), (3, 0), (2, 4), (4, 5), (4, 6), (5, 6)]
rule7 = exclusion_rule(neighbour_masks(7, edges7))
rates7 = [1, 2, 5, 1, 3, 1, 4]
equal_chain7 = repeated_attempts_exact(7, [1]*7, rule7)[0]
equal_pass7 = one_pass_exact(7, [1]*7, rule7)[0]
biased_chain7 = repeated_attempts_exact(7, rates7, rule7)[0]
biased_pass7 = one_pass_exact(7, rates7, rule7)[0]
assert largest_difference(equal_chain7, equal_pass7) < 1e-10
assert largest_difference(biased_chain7, biased_pass7) < 1e-10
bias_error7 = largest_difference(biased_chain7, equal_pass7)
assert bias_error7 > 0.01                     # plain permutation fails here

# ---- path of three sites; then a rule whose refusals are not permanent ----
masks3 = neighbour_masks(3, [(0, 1), (1, 2)])
path3 = repeated_attempts_exact(3, [1]*3, exclusion_rule(masks3))[0]
assert abs(path3[0b010] - 1/3) < 1e-12


def needs_neighbour(state, i):
    return i == 0 or bool(state & masks3[i])


growth_chain = repeated_attempts_exact(3, [1]*3, needs_neighbour)[0]
growth_pass = one_pass_exact(3, [1]*3, needs_neighbour)[0]
assert abs(growth_chain[0b111] - 1) < 1e-12
assert growth_pass[0b111] < 0.5


# ---- large lattices ----
SIDE_SHIFTS = [(0, 1), (0, -1), (1, 0), (-1, 0)]
DIAGONAL_SHIFTS = [(1, 1), (1, -1), (-1, 1), (-1, -1)]


def torus(length, shifts):
    return [tuple(((r + dr) % length) * length + (c + dc) % length
                  for dr, dc in shifts)
            for r in range(length) for c in range(length)]


def fill_in_order(order, neighbours):
    """Each site in 'order' appears once."""
    blocked = bytearray(len(neighbours))
    accepted = []
    for i in order:
        if not blocked[i]:
            accepted.append(i)
            for j in neighbours[i]:
                blocked[j] = 1
    return accepted


def fill_by_attempts(neighbours):
    """Random attempts until no open site is left: (filled, attempts)."""
    n = len(neighbours)
    closed = bytearray(n)
    open_sites, count, attempts = n, 0, 0
    while True:
        for i in rng.integers(0, n, 4 * n).tolist():
            attempts += 1
            if not closed[i]:
                count += 1
                closed[i] = 1
                open_sites -= 1
                for j in neighbours[i]:
                    if not closed[j]:
                        closed[j] = 1
                        open_sites -= 1
                if open_sites == 0:
                    return count, attempts


def mean_and_error(values):
    values = np.asarray(values, float)
    return values.mean(), values.std(ddof=1) / math.sqrt(len(values))


# same attempt sequence: keep every attempt, or only the first at each site
small = torus(12, SIDE_SHIFTS)
shared_trials = 100
for _ in range(shared_trials):
    sequence = rng.integers(0, 144, 144 * 25).tolist()
    occupied = set()
    for i in sequence:
        if i not in occupied and not any(j in occupied for j in small[i]):
            occupied.add(i)
    first_order = list(dict.fromkeys(sequence))
    assert len(first_order) == 144
    assert occupied == set(fill_in_order(first_order, small))

# independent runs of both procedures on a 64 x 64 torus
medium = torus(64, SIDE_SHIFTS)
n_medium = len(medium)
naive = [fill_by_attempts(medium) for _ in range(250)]
naive_cov, naive_err = mean_and_error([c / n_medium for c, _ in naive])
naive_cost = np.mean([a for _, a in naive]) / n_medium
perm_cov, perm_err = mean_and_error(
    [len(fill_in_order(rng.permutation(n_medium).tolist(), medium)) / n_medium
     for _ in range(250)])
assert abs(naive_cov - perm_cov) < 4.5 * math.hypot(naive_err, perm_err)
all_seen_cost = sum(1 / k for k in range(1, n_medium + 1))

# one dimension: recursion, its limit, exact chain and simulation
mean_fill = [0.0, 1.0]
for n in range(2, 41):
    mean_fill.append(1 + 2 / n * sum(mean_fill[:n - 1]))
for n in range(2, 15):
    second = mean_fill[n] - 2 * mean_fill[n-1] + (mean_fill[n-2])
    assert abs(second + (-2.0)**n / (2 * math.factorial(n))) < 1e-12
limit_1d = (1 - math.exp(-2)) / 2
assert abs(mean_fill[40] - mean_fill[39] - limit_1d) < 1e-12
path7_rule = exclusion_rule(neighbour_masks(7, [(i, i+1) for i in range(6)]))
path7 = repeated_attempts_exact(7, [1]*7, path7_rule)[0]
assert abs(sum(p*filled(s) for s, p in path7.items()) - mean_fill[7]) < 1e-10
n_ring = 40000
ring = [((i - 1) % n_ring, (i + 1) % n_ring) for i in range(n_ring)]
ring_cov, ring_err = mean_and_error(
    [len(fill_in_order(rng.permutation(n_ring).tolist(), ring)) / n_ring
     for _ in range(30)])
assert abs(ring_cov - limit_1d) < 4.5 * ring_err

# ---- worked example: rough inputs for trimethylaluminium on alumina ----
spacing_nm = 0.35
temperature = 473.0            # K
pressure_torr = 0.1
reaction_probability = 1e-3    # per arrival on the cell of an open site
pulse_s = 0.5
short_pulses_s = (0.05, 0.1)
precursor_g_mol = 72.09
film_density = 3.0             # g/cm3
alumina_g_mol = 101.96
motion_barrier_ev = 1.6        # chosen barrier for a strongly bonded group
attempt_frequency = 1e13       # 1/s
missing_fraction = 0.1
slow_fraction, slow_factor = 0.5, 0.1

thermal_j = const.k * temperature
mass_kg = precursor_g_mol * 1e-3 / const.N_A
pressure_pa = pressure_torr * const.torr
flux_nm2 = pressure_pa / math.sqrt(2*math.pi*mass_kg*thermal_j) * 1e-18
site_rate = flux_nm2 * spacing_nm**2 * reaction_probability
sites_nm2 = 1 / spacing_nm**2
metal_nm3 = 2 * film_density / alumina_g_mol * const.N_A * 1e-21


def growth_nm(coverage):
    return coverage * sites_nm2 / metal_nm3


def clock_runs(neighbours, runs, missing=0.0, slow=0.0, factor=1.0, times=()):
    """Sort exponential first-arrival times (in units of 1/k), fill once."""
    n = len(neighbours)
    finals, early = [], []
    for _ in range(runs):
        speed = np.where(rng.random(n) < slow, factor, 1.0)
        clocks = rng.exponential(size=n) / speed
        order = np.argsort(clocks)
        if missing:
            order = order[rng.random(n) >= missing]
        accepted = fill_in_order(order.tolist(), neighbours)
        finals.append(len(accepted) / n)
        early.append([np.sum(clocks[accepted] <= t) / n for t in times])
    return (*mean_and_error(finals), np.mean(early, axis=0))


side = 200
large = torus(side, SIDE_SHIFTS)
short_kt = [site_rate * t for t in short_pulses_s]
jam, jam_err, short_cov = clock_runs(large, 50, times=short_kt)
assert abs(jam - perm_cov) < 4.5 * math.hypot(jam_err, perm_err)
wide, wide_err, _ = clock_runs(torus(side, SIDE_SHIFTS + DIAGONAL_SHIFTS), 30)
holes, holes_err, _ = clock_runs(large, 30, missing=missing_fraction)
uneven, uneven_err, _ = clock_runs(large, 30, slow=slow_fraction,
                                   factor=slow_factor)
thermal_ev = thermal_j / const.e
moves = attempt_frequency * math.exp(-motion_barrier_ev/thermal_ev) * pulse_s
barrier_1pct = thermal_ev * math.log(attempt_frequency * pulse_s / 0.01)

print("EXACT SMALL GRAPHS")
print(f"3x3 patch: number of jammed sets = {len(chain9)}")
print(f"3x3: largest probability difference, 9! orders = {diff9:.1e}")
for label, s in (("corners+centre", corners_centre),
                 ("edge middles", edge_middles)):
    print(f"3x3: P({label}) attempts, one pass = "
          f"{chain9[s]:.6f}, {pass9[s]:.6f}")
print(f"3x3: mean jammed coverage = {mean9:.6f}")
print(f"3x3: coverage if jammed sets were equally likely = {uniform9:.6f}")
print(f"3x3: mean attempts to jam = {attempts9:.3f}")
print(f"3x3: mean attempts to see all sites = {all_seen9:.3f}")
for kt, master, mixed in time_rows:
    print(f"3x3: coverage at kt={kt:.1f}, master eq., one pass = "
          f"{master:.6f}, {mixed:.6f}")
print(f"3-site path: P(centre only) = {path3[0b010]:.6f}")
print(f"7-site graph, unequal rates: error of plain order = {bias_error7:.4f}")
print(f"growth rule, 3 sites: P(full) attempts, one pass = "
      f"{growth_chain[0b111]:.4f}, {growth_pass[0b111]:.4f}")
print("LARGE LATTICES")
print(f"shared sequences on 12x12, all final sets equal: {shared_trials}")
print(f"64x64 coverage, attempts = {naive_cov:.5f} +- {naive_err:.5f}")
print(f"64x64 coverage, one pass = {perm_cov:.5f} +- {perm_err:.5f}")
print(f"64x64 attempts per site to jam = {naive_cost:.2f}")
print(f"64x64 attempts per site to see all sites = {all_seen_cost:.2f}")
print(f"1D limit (1-exp(-2))/2 = {limit_1d:.6f}")
print(f"1D ring, one pass = {ring_cov:.5f} +- {ring_err:.5f}")
print("EXAMPLE (rough inputs)")
print(f"site spacing = {spacing_nm} nm, sites = {sites_nm2:.2f} per nm2")
print(f"T = {temperature:.0f} K, pressure = {pressure_torr} Torr")
print(f"precursor molar mass = {precursor_g_mol} g/mol")
print(f"reaction probability = {reaction_probability}, pulse = {pulse_s} s")
print(f"film density = {film_density} g/cm3, Al = {metal_nm3:.2f} per nm3")
print(f"arrival flux = {flux_nm2:.3e} per nm2 per s")
print(f"attempt rate per site k = {site_rate:.2f} per s")
print(f"jamming coverage, 200x200 = {jam:.5f} +- {jam_err:.5f}")
print(f"metal atoms kept = {jam*sites_nm2:.3f} per nm2")
print(f"growth per cycle = {growth_nm(jam):.4f} nm")
print("NEGLECTED EFFECTS")
print(f"full pulse: kt = {site_rate*pulse_s:.2f}, missing coverage below "
      f"{math.exp(-site_rate*pulse_s):.1e}")
for t, kt, cov in zip(short_pulses_s, short_kt, short_cov):
    print(f"pulse {t} s: kt = {kt:.2f}, coverage = {cov:.4f}, "
          f"growth = {growth_nm(cov):.4f} nm")
for label, cov, err in (
        ("diagonal neighbours also excluded", wide, wide_err),
        (f"{missing_fraction:.0%} of sites missing", holes, holes_err),
        (f"{slow_fraction:.0%} of sites at {slow_factor} k",
         uneven, uneven_err)):
    print(f"{label}: coverage = {cov:.5f} +- {err:.5f}, "
          f"growth = {growth_nm(cov):.4f} nm, change = {100*(cov/jam-1):.1f} %")
print(f"moves per molecule in pulse at {motion_barrier_ev} eV, "
      f"{attempt_frequency:.0e} per s = {moves:.1e}")
print(f"barrier for 0.01 moves per pulse = {barrier_1pct:.3f} eV")
print(f"ceiling with free motion (coverage 1/2) = {growth_nm(0.5):.4f} nm")
print("tests ok")
```

Output:

```
EXACT SMALL GRAPHS
3x3 patch: number of jammed sets = 10
3x3: largest probability difference, 9! orders = 5.4e-13
3x3: P(corners+centre) attempts, one pass = 0.370370, 0.370370
3x3: P(edge middles) attempts, one pass = 0.207407, 0.207407
3x3: mean jammed coverage = 0.438683
3x3: coverage if jammed sets were equally likely = 0.366667
3x3: mean attempts to jam = 13.094
3x3: mean attempts to see all sites = 25.461
3x3: coverage at kt=0.3, master eq., one pass = 0.191945, 0.191945
3x3: coverage at kt=1.0, master eq., one pass = 0.343473, 0.343473
3x3: coverage at kt=3.0, master eq., one pass = 0.427429, 0.427429
3-site path: P(centre only) = 0.333333
7-site graph, unequal rates: error of plain order = 0.2319
growth rule, 3 sites: P(full) attempts, one pass = 1.0000, 0.1667
LARGE LATTICES
shared sequences on 12x12, all final sets equal: 100
64x64 coverage, attempts = 0.36410 +- 0.00022
64x64 coverage, one pass = 0.36419 +- 0.00025
64x64 attempts per site to jam = 7.17
64x64 attempts per site to see all sites = 8.90
1D limit (1-exp(-2))/2 = 0.432332
1D ring, one pass = 0.43245 +- 0.00012
EXAMPLE (rough inputs)
site spacing = 0.35 nm, sites = 8.16 per nm2
T = 473 K, pressure = 0.1 Torr
precursor molar mass = 72.09 g/mol
reaction probability = 0.001, pulse = 0.5 s
film density = 3.0 g/cm3, Al = 35.44 per nm3
arrival flux = 1.902e+05 per nm2 per s
attempt rate per site k = 23.30 per s
jamming coverage, 200x200 = 0.36421 +- 0.00016
metal atoms kept = 2.973 per nm2
growth per cycle = 0.0839 nm
NEGLECTED EFFECTS
full pulse: kt = 11.65, missing coverage below 8.7e-06
pulse 0.05 s: kt = 1.17, coverage = 0.3031, growth = 0.0698 nm
pulse 0.1 s: kt = 2.33, coverage = 0.3466, growth = 0.0798 nm
diagonal neighbours also excluded: coverage = 0.18701 +- 0.00011, growth = 0.0431 nm, change = -48.7 %
10% of sites missing: coverage = 0.34640 +- 0.00021, growth = 0.0798 nm, change = -4.9 %
50% of sites at 0.1 k: coverage = 0.36413 +- 0.00016, growth = 0.0839 nm, change = -0.0 %
moves per molecule in pulse at 1.6 eV, 1e+13 per s = 4.5e-05
barrier for 0.01 moves per pulse = 1.380 eV
ceiling with free motion (coverage 1/2) = 0.1152 nm
tests ok
```
